# Detached length of an S-shaped cantilever stuck to its substrate: verification in Python

```python
"""Detached length of an S-shaped cantilever stuck to a substrate.

Result under test: s0 = (3 E t^3 g^2 / (2 Gamma))^(1/4), the minimum over s of
bending energy minus Gamma * b * (L - s).
E Young modulus, t thickness, b width, L beam length, g gap height,
Gamma work of adhesion per area, s detached length, w downward deflection.
Internal units: nm and eV. The shape is found by minimising the energy in a
polynomial space of degree 6, without assuming the analytic deflection.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

GPA = 1e9 * 1e-27 / constants.e        # eV/nm^3 in one GPa
MJM2 = 1e-3 * 1e-18 / constants.e      # eV/nm^2 in one mJ/m^2

nodes, weights = np.polynomial.legendre.leggauss(12)
nodes, weights = (nodes + 1) / 2, weights / 2
powers = np.arange(7)
D1 = powers * nodes[:, None] ** np.maximum(powers - 1, 0)
D2 = powers * (powers - 1) * nodes[:, None] ** np.maximum(powers - 2, 0)


def relaxed_shape(s, g, soft=0.0, natural=0.0, pull=0.0):
    """Coefficients of w in powers of x/s at minimum elastic energy.

    soft: beam length with the same root rotation as the anchor;
    natural: stress-free curvature; pull: tension * s^2 / (E I).
    """
    H = D2.T @ (weights[:, None] * D2) + pull * D1.T @ (weights[:, None] * D1)
    force = natural * s**2 * (D2.T @ weights)
    rows = [np.eye(7)[0], np.ones(7), powers.astype(float)]
    values = [0.0, g, 0.0]
    if soft > 0:
        H[1, 1] += s / soft
    else:
        rows.append(np.eye(7)[1])
        values.append(0.0)
    C = np.array(rows)
    m = len(rows)
    system = np.block([[H, C.T], [C, np.zeros((m, m))]])
    return np.linalg.solve(system, np.concatenate([force, values]))[:7]


def elastic_energy(s, c, rigidity, soft=0.0, natural=0.0):
    curvature = D2 @ c / s**2
    energy = s * (weights @ (curvature - natural) ** 2)
    if soft > 0:
        energy += (c[1] / s) ** 2 / soft
    return rigidity * energy / 2


def total_energy(s, E, t, g, gamma, b, L, soft=0.0, natural=0.0):
    rigidity = E * b * t**3 / 12
    c = relaxed_shape(s, g, soft, natural)
    adhered = (rigidity * natural**2 / 2 - gamma * b) * (L - s)
    return elastic_energy(s, c, rigidity, soft, natural) + adhered


def minimised_length(E, t, g, gamma, b, L, soft=0.0, natural=0.0):
    found = minimize_scalar(
        total_energy, bounds=(0.1 * L, L), method="bounded",
        args=(E, t, g, gamma, b, L, soft, natural),
        options={"xatol": 1e-8 * L})
    return found.x


def formula_length(E, t, g, gamma):
    return (3 * E * t**3 * g**2 / (2 * gamma)) ** 0.25


# Rough typical values for a polysilicon microbeam
E_gpa, nu, gamma_mj = 160.0, 0.22, 100.0
t, g, b, L = 2000.0, 2000.0, 10000.0, 200000.0
E, gamma = E_gpa * GPA, gamma_mj * MJM2
rigidity = E * b * t**3 / 12

# Formula against direct minimisation for separate changes of each parameter
for fE, ft, fg, fG in [(1, 1, 1, 1), (0.5, 1, 1, 1), (1, 0.6, 1, 1),
                       (1, 1, 1.7, 1), (1, 1, 1, 3), (0.7, 1.2, 0.8, 0.6)]:
    case = (E * fE, t * ft, g * fg, gamma * fG)
    direct = minimised_length(*case, b, L)
    assert abs(direct / formula_length(*case) - 1) < 2e-5

s_direct = minimised_length(E, t, g, gamma, b, L)
s0 = formula_length(E, t, g, gamma)
shape = relaxed_shape(s0, g)
x = np.linspace(0, 1, 21)
w_numeric = np.polynomial.polynomial.polyval(x, shape)
assert np.max(np.abs(w_numeric - g * (3 * x**2 - 2 * x**3))) < 1e-6 * g

bending = elastic_energy(s0, shape, rigidity)
adhesion = -gamma * b * (L - s0)
net = total_energy(s0, E, t, g, gamma, b, L)
assert abs(bending / (6 * rigidity * g**2 / s0**3) - 1) < 1e-8
assert abs(bending / (gamma * b * s0 / 3) - 1) < 1e-8
assert abs(net / (gamma * b * (4 * s0 / 3 - L)) - 1) < 1e-8

# The stationary point is a minimum, with the derived second derivative
h = 0.005 * s0
around = [total_energy(s0 + k * h, E, t, g, gamma, b, L) for k in (-1, 0, 1)]
second = (around[0] - 2 * around[1] + around[2]) / h**2
assert second > 0
assert abs(second / (6 * E * b * t**3 * g**2 / s0**5) - 1) < 1e-3

# Bending energy density at the contact edge balances adhesion
direct_shape = relaxed_shape(s_direct, g)
edge_curvature = abs(powers * (powers - 1) @ direct_shape) / s_direct**2
assert abs(rigidity * edge_curvature**2 / 2 / (gamma * b) - 1) < 1e-4
peak_stress = E_gpa * edge_curvature * t / 2

# With a rigid anchor, a uniform natural curvature too weak to peel the tip
# does not move the contact edge
natural = 1e-7
s_curved = minimised_length(E, t, g, gamma, b, L, natural=natural)
assert abs(s_curved / s_direct - 1) < 2e-5

# Weaker adhesion: metastable state, then no S-shaped stuck state
weak, weakest = 10 * MJM2, 1 * MJM2
s_weak = minimised_length(E, t, g, weak, b, L)
net_weak = total_energy(s_weak, E, t, g, weak, b, L)
assert s_weak < L < 4 * s_weak / 3 and net_weak > 0
s_weakest = formula_length(E, t, g, weakest)
scan = [total_energy(s, E, t, g, weakest, b, L)
        for s in np.linspace(0.1 * L, L, 200)]
assert s_weakest > L and np.all(np.diff(scan) < 0)

# Wide-beam limit and soft anchor
s_wide = minimised_length(E / (1 - nu**2), t, g, gamma, b, L)
assert abs(s_wide / s_direct - (1 - nu**2) ** -0.25) < 2e-5
s_soft = minimised_length(E, t, g, gamma, b, L, soft=t)
assert abs((s_direct - s_soft) / t - 1) < 0.1   # second order in t/s omitted


# Blocked sliding: material keeps the strain at which it was laid down
def stretched_state(s, surplus):
    """surplus: unstretched detached material length minus s."""
    strain = 0.0
    for _ in range(8):
        c = relaxed_shape(s, g, pull=12 * strain * s**2 / t**2)
        arc_excess = (weights @ (D1 @ c) ** 2) / (2 * s)
        strain = (arc_excess - surplus) / (s + surplus)
    return strain, c


def advance(s, state):
    strain, _ = stretched_state(s, state[0])
    laid = 1 / (1 + strain)
    return [laid - 1, -E * b * t * strain**2 / 2 * laid]


start_shape = relaxed_shape(L, g)
start_excess = (weights @ (D1 @ start_shape) ** 2) / (2 * L)
assert abs(start_excess / (3 * g**2 / (5 * L)) - 1) < 1e-8
path = solve_ivp(advance, (L, 0.7 * s0), [start_excess, 0.0], rtol=1e-9,
                 atol=[1e-9, 0.1], max_step=L / 150, dense_output=True)
assert path.success


def blocked_energy(s):
    surplus, frozen = path.sol(s)
    strain, c = stretched_state(s, surplus)
    membrane = E * b * t * strain**2 / 2 * (s + surplus)
    return (elastic_energy(s, c, rigidity) + membrane + frozen
            - gamma * b * (L - s))


s_blocked = minimize_scalar(blocked_energy, bounds=(0.75 * s0, 1.5 * s0),
                            method="bounded", options={"xatol": 0.01}).x
blocked_strain = stretched_state(s_blocked, path.sol(s_blocked)[0])[0]
strain_law = 0.3 * g**2 * (1 / s_blocked**2 - 1 / L**2)
assert abs(blocked_strain / strain_law - 1) < 0.03   # first order in tension
blocked_shift = s_blocked / s0 - 1
blocked_estimate = 0.03 * (g / t) ** 2 * (1 - s0**2 / L**2)
assert abs(blocked_shift / blocked_estimate - 1) < 0.1   # first order

# Shear energy share and largest slope of the computed shape
third = np.polynomial.Polynomial(shape).deriv(3)(0.5) / s0**3
shear_force = rigidity * third
shear_modulus = E / (2 * (1 + nu))
shear_energy = shear_force**2 * s0 / (2 * (5 / 6) * shear_modulus * b * t)
max_slope = np.max(np.abs(np.polynomial.Polynomial(shape).deriv()(x))) / s0
assert abs(max_slope / (1.5 * g / s0) - 1) < 1e-6

print(f"Young modulus: {E_gpa:.0f} GPa")
print(f"Poisson ratio: {nu:.2f} (no unit)")
print(f"Work of adhesion: {gamma_mj:.0f} mJ/m^2")
print(f"Thickness: {t:.0f} nm")
print(f"Gap height: {g:.0f} nm")
print(f"Width: {b:.0f} nm")
print(f"Beam length: {L:.0f} nm")
print(f"Detached length, formula: {s0:.0f} nm")
print(f"Detached length, formula: {s0 * 10:.0f} angstrom")
print(f"Detached length, direct minimisation: {s_direct:.0f} nm")
print(f"Bending energy: {bending:.4e} eV")
print(f"Adhesion energy: {adhesion:.4e} eV")
print(f"Stuck minus free energy: {net:.4e} eV")
print(f"Length for equal stuck and free energy: {4 * s0 / 3:.0f} nm")
print(f"Edge curvature: {edge_curvature:.4e} 1/nm")
print(f"Peak bending stress: {peak_stress:.3f} GPa")
print(f"Natural curvature tried: {natural:.1e} 1/nm")
print(f"Detached length with natural curvature: {s_curved:.0f} nm")
print(f"Detached length at 10 mJ/m^2: {s_weak:.0f} nm")
print(f"Stuck minus free energy at 10 mJ/m^2: {net_weak:.4e} eV")
print(f"Formula length at 1 mJ/m^2 (exceeds beam): {s_weakest:.0f} nm")
print(f"Wide-beam limit, length change: {100 * (s_wide / s0 - 1):.2f} %")
print(f"Soft anchor, equivalent extra length: {t:.0f} nm")
print(f"Soft anchor, detached length: {s_soft:.0f} nm")
print(f"Soft anchor, length change: {100 * (s_soft / s0 - 1):.2f} %")
print(f"Blocked sliding, detached length: {s_blocked:.0f} nm")
print(f"Blocked sliding, axial strain: {blocked_strain:.3e} (no unit)")
print(f"Blocked sliding, length change: {100 * blocked_shift:.2f} %")
print(f"Blocked sliding, first-order estimate: {100 * blocked_estimate:.2f} %")
print(f"Shear energy over bending energy: {100 * shear_energy / bending:.3f} %")
print(f"Largest slope: {max_slope:.4f} (no unit)")
print(f"Largest slope squared: {max_slope**2:.2e} (no unit)")
print("verified")
```

Printed output:

```
Young modulus: 160 GPa
Poisson ratio: 0.22 (no unit)
Work of adhesion: 100 mJ/m^2
Thickness: 2000 nm
Gap height: 2000 nm
Width: 10000 nm
Beam length: 200000 nm
Detached length, formula: 93614 nm
Detached length, formula: 936139 angstrom
Detached length, direct minimisation: 93614 nm
Bending energy: 1.9476e+08 eV
Adhesion energy: -6.6401e+08 eV
Stuck minus free energy: -4.6925e+08 eV
Length for equal stuck and free energy: 124819 nm
Edge curvature: 1.3693e-06 1/nm
Peak bending stress: 0.219 GPa
Natural curvature tried: 1.0e-07 1/nm
Detached length with natural curvature: 93614 nm
Detached length at 10 mJ/m^2: 166472 nm
Stuck minus free energy at 10 mJ/m^2: 1.3708e+07 eV
Formula length at 1 mJ/m^2 (exceeds beam): 296033 nm
Wide-beam limit, length change: 1.25 %
Soft anchor, equivalent extra length: 2000 nm
Soft anchor, detached length: 91717 nm
Soft anchor, length change: -2.03 %
Blocked sliding, detached length: 95690 nm
Blocked sliding, axial strain: 9.987e-05 (no unit)
Blocked sliding, length change: 2.22 %
Blocked sliding, first-order estimate: 2.34 %
Shear energy over bending energy: 0.134 %
Largest slope: 0.0320 (no unit)
Largest slope squared: 1.03e-03 (no unit)
verified
```
